\section*{Electron leakage into the p-cladding of an InGaN/AlGaN diode}

\textbf{Question.} Electrons from an InGaN active layer leak into a p-type AlGaN cladding with a low hole density $P$. How does the leakage current density $J$ respond if

(a) $P$ is halved;
(b) 0.1 eV of band offset is moved from the valence to the conduction band, at fixed cladding gap;
(c) the cladding gap is raised by 0.1 eV;
(d) the cladding thickness is halved;
(e) the temperature is raised from 300 K to 350 K?

Each change is made alone. All other parameters, including the quasi-Fermi splitting $\Delta F=F_n-F_p$, are held.

\textbf{Model.} All material and bias parameters are assumed: cladding gap $E_{g2}=$ 3.7 eV, $\Delta F=$ 3.3 eV, $P=$ 10¹⁷ cm$^{-3}$, effective densities of states $N_{c2}=$ 2.5 × 10¹⁸ cm$^{-3}$ and $N_{v2}=$ 2.5 × 10¹⁹ cm$^{-3}$, electron diffusion coefficient $D=$ 5 cm$^2$/s, diffusion length $L=$ 500 nm and neutral cladding thickness $w=$ 200 nm.

\paragraph{Comment 1: where the conduction-band offset goes.}
Let $x=0$ be the edge of the neutral cladding, beyond the space charge at the heterojunction. Both quasi-Fermi levels are taken as flat from the active layer (index 1) to this edge. The electrostatic potential shifts both bands by the same energy $s$ over that distance:
\begin{equation}
E_{c2}=E_{c1}+\Delta E_c+s,\qquad E_{v2}=E_{v1}-\Delta E_v+s .
\label{eq:bands}
\end{equation}
The offsets are positive when they confine carriers to the active layer. Boltzmann statistics in the cladding give $P=N_{v2}\exp[(E_{v2}-F_p)/kT]$, which fixes the shift:
\begin{equation}
s=F_p-E_{v1}+\Delta E_v-kT\ln\frac{N_{v2}}{P}.
\label{eq:shift}
\end{equation}
Charge at the interface can reshape the bands in between, but at given $P$ it leaves this $s$ unchanged. Inserting $s$ into $n_b=N_{c2}\exp[(F_n-E_{c2})/kT]$, with $E_{g2}=E_{g1}+\Delta E_c+\Delta E_v$, gives
\begin{equation}
n_b=\frac{N_{c2}N_{v2}}{P}\exp\!\left(-\frac{E_{g2}-\Delta F}{kT}\right).
\label{eq:edge}
\end{equation}
The offsets enter through their sum, as part of the full cladding gap.

\paragraph{Comment 2: where the hyperbolic tangent comes from.}
Low injection, $n_b\ll P$, keeps the hole density at $P$. The potential drop across the neutral cladding is taken as much smaller than $kT/q$, so electrons move by diffusion. Since $\Delta F\gg kT$, their equilibrium density is dropped. With $n(0)=n_b$ and a contact that sets $n(w)=0$, the equation $n''=n/L^2$ has the solution
\begin{equation}
n(x)=n_b\,\frac{\sinh[(w-x)/L]}{\sinh(w/L)} .
\label{eq:profile}
\end{equation}
The magnitude of the current density entering the cladding is $-qD\,n'(0)$:
\begin{equation}
J=\frac{qD\,n_b}{L\tanh(w/L)} .
\label{eq:leak}
\end{equation}
It counts the electrons that recombine in the cladding as well as those that reach the contact. For the starting values, $n_b=$ 1.19 × 10¹⁴ cm$^{-3}$ and $J=$ 5.03 A/cm$^2$.

\paragraph{Change (a): half the holes.}
\emph{Reasoning.} With fewer holes, the valence edge lies further below $F_p$. At fixed gap and splitting, the conduction edge moves down towards $F_n$ by the same energy, so leakage rises.

\emph{Calculation.} The edge moves by $kT\ln2=$ 17.9 meV. Since $J\propto1/P$, leakage doubles to 10.1 A/cm$^2$.

\paragraph{Change (b): offset moved to the conduction band.}
\emph{Reasoning.} The larger $\Delta E_c$ seems to promise better confinement. But $\Delta E_v$ has fallen by the same amount, and equation (\ref{eq:shift}) lowers $s$ with it.

\emph{Calculation.} The sum $\Delta E_c+s$ is unchanged, so $J$ stays at 5.03 A/cm$^2$. Counting $\Delta E_c$ alone would have predicted a reduction by a factor of 47.9.

\paragraph{Change (c): a wider cladding gap.}
\emph{Reasoning.} At fixed $P$ and $\Delta F$, the whole increase appears between $F_n$ and the cladding conduction edge, whichever offset receives it. Leakage falls exponentially.

\emph{Calculation.} The reduction factor is $\exp(\delta/kT)=$ 47.9, with $\delta=$ 0.1 eV, leaving $J=$ 0.105 A/cm$^2$. If the wider gap came with a hole density of 2.09 × 10¹⁵ cm$^{-3}$, the entire gain would be lost.

\paragraph{Change (d): half the thickness.}
\emph{Reasoning.} Without recombination, halving the distance to the contact would double the gradient. Recombination already steepens the profile at $x=0$, so the increase is less than twofold.

\emph{Calculation.} Equation (\ref{eq:leak}) gives
\begin{equation}
\frac{J(w/2)}{J(w)}=\frac{2}{1+\tanh^2(w/2L)} ,
\label{eq:thin}
\end{equation}
which equals 1.93 here.

\paragraph{Change (e): a hotter diode.}
\emph{Reasoning.} The activation energy $E_{g2}-\Delta F=$ 0.400 eV is positive, so heating raises leakage. Parabolic bands with fixed masses add a further increase, because $N_{c2}$ and $N_{v2}$ each scale as $T^{3/2}$.

\emph{Calculation.} With $T'$ the higher temperature,
\begin{equation}
\frac{J(T')}{J(T)}=\left(\frac{T'}{T}\right)^3
\exp\!\left[\frac{E_{g2}-\Delta F}{k}\left(\frac1T-\frac1{T'}\right)\right],
\label{eq:heat}
\end{equation}
which equals 14.5. In all five changes, and in the case of lost gain under (c), $n_b$ remains below one tenth of the hole density, consistent with low injection.